# Why Gate-Opening Pressure Depends on Crystal Size in Flexible Porous Solids: verification in Python

```python
# Result under test: a flexible porous cube of closed-form edge L that switches
# as a whole has its equilibrium gate pressure where
#     bulk(p) + 6 * v_closed * dsigma(p) / L = 0,   up to terms of order 1/L^2.
# bulk(p): osmotic potential per cell, open minus closed (eV)
# dsigma(p): surface free energy, open minus closed, of the same host cells,
#            per closed-form area (eV/nm^2)
# Independent road: explicit cubes of cells (missing neighbours, determinants of
# stiffness matrices, cell-by-cell guest filling) against bulk and slab data.
# Parameters are round model values in the rough regime of N2 near 77 K in a
# pillared-layer framework; they are not fitted to a material.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

T = 77.0                                   # K
kT = const.k * T / const.e                 # eV
PV = const.torr * 1e-27 / const.e          # eV per (Torr nm^3)
J_PER_M2 = const.e * 1e18                  # J/m^2 per (eV/nm^2)
edge_cell = 0.9                            # closed cell edge, nm
v_closed = edge_cell**3                    # nm^3
v_open = 1.6                               # nm^3
sites = 20                                 # guest sites per open cell
K = 1.0                                    # Langmuir constant, 1/Torr
weaken = 0.7                               # factor on K per missing neighbour
gap = 0.50                                 # static host energy, open - closed, eV
modes = 6                                  # soft modes per cell
springs = {"closed": (1.0, 1.0), "open": (0.5, 0.3)}   # on-site, coupling
# energy of a lost contact with a first and a second neighbour cell, eV
closed_contacts = (0.60, 0.10)
later = (0.96, 0.13)                       # open form, costly open surface
earlier = (0.30, 0.07)                     # open form, cheap open surface

first = [v for v in itertools.product((-1, 0, 1), repeat=3)
         if sum(map(abs, v)) == 1]
second = [v for v in itertools.product((-1, 0, 1), repeat=3)
          if sum(map(abs, v)) == 2]


def build(shape, periodic):
    """Missing neighbours of every cell and log-determinants of both phases."""
    cells = np.array(list(np.ndindex(*shape)))
    count = len(cells)
    size = np.array(shape)
    wrap = np.array(periodic)
    adjacency = np.zeros((count, count))
    missing = []
    for shell in (first, second):
        lost = np.zeros(count)
        for step in shell:
            target = cells + np.array(step)
            target = np.where(wrap, target % size, target)
            inside = np.all((target >= 0) & (target < size), axis=1)
            lost += ~inside
            if shell is first:
                rows = np.nonzero(inside)[0]
                cols = np.ravel_multi_index(target[inside].T, shape)
                adjacency[rows, cols] += 1.0
        missing.append(lost)
    laplacian = np.diag(adjacency.sum(axis=1)) - adjacency
    logdet = {}
    for phase, (onsite, coupling) in springs.items():
        sign, value = np.linalg.slogdet(onsite * np.eye(count)
                                        + coupling * laplacian)
        assert sign > 0
        logdet[phase] = value
    return {"N": count, "m1": missing[0], "m2": missing[1], "logdet": logdet}


def difference(body, contacts, p, static_gap=gap):
    """Osmotic potential of the whole body, open minus closed, eV."""
    d1 = contacts[0] - closed_contacts[0]
    d2 = contacts[1] - closed_contacts[1]
    host = (body["N"] * static_gap + 0.5 * d1 * body["m1"].sum()
            + 0.5 * d2 * body["m2"].sum())
    host += 0.5 * modes * kT * (body["logdet"]["open"]
                                - body["logdet"]["closed"])
    guest = -sites * kT * np.log1p(K * weaken**body["m1"] * p).sum()
    return host + guest + body["N"] * p * PV * (v_open - v_closed)


def uptake(body, p):
    """Number of guests in the open body."""
    x = K * weaken**body["m1"] * p
    return sites * (x / (1 + x)).sum()


bulk_body = build((12, 12, 12), (True, True, True))
slab_body = build((12, 12, 8), (True, True, False))
slab_faces = 2 * 12 * 12
cubes = {m: build((m, m, m), (False, False, False)) for m in (6, 8, 10, 12)}


def bulk(p):
    return difference(bulk_body, later, p) / bulk_body["N"]


def face(contacts, p):
    """Surface excess per face cell, open minus closed, eV, from the slab."""
    return (difference(slab_body, contacts, p)
            - slab_body["N"] * bulk(p)) / slab_faces


def solve(function):
    return np.exp(brentq(lambda y: function(np.exp(y)), -8, 12, xtol=1e-13))


def gate(contacts, L):
    """Gate pressure in Torr from bulk and slab data only; L in nm."""
    return solve(lambda p: bulk(p) + 6 * edge_cell * face(contacts, p) / L)


def cube_gate(contacts, m):
    """Gate pressure in Torr of an explicit cube of m^3 cells."""
    return solve(lambda p: difference(cubes[m], contacts, p))


p0 = solve(bulk)

# guest term: integral of the uptake against the potential
integral = quad(lambda p: uptake(bulk_body, p) / bulk_body["N"] / p, 0, p0)[0]
from_uptake = bulk(0.0) - kT * integral + p0 * PV * (v_open - v_closed)
assert abs(from_uptake - bulk(p0)) < 1e-7

# surface adsorption equation: slope of the face excess against counted guests
h = 1e-4
slope = (face(later, p0 * np.exp(h)) - face(later, p0 * np.exp(-h))) / (2 * h)
excess = (uptake(slab_body, p0) - slab_body["N"] * uptake(bulk_body, p0)
          / bulk_body["N"]) / slab_faces
assert excess < 0 and abs(slope + kT * excess) < 1e-4 * abs(kT * excess)

# explicit cubes against bulk + slab; the remainder must fall as 1/L^2
brute = {}
for name, contacts in (("later", later), ("earlier", earlier)):
    brute[name] = [cube_gate(contacts, m) for m in cubes]
    predicted = gate(contacts, 12 * edge_cell)
    assert abs(np.log(brute[name][-1] / predicted)) < 0.03
    rest = [difference(cubes[m], contacts, p0) / m**3 - bulk(p0)
            - 6 * face(contacts, p0) / m for m in (6, 12)]
    exponent = np.log(rest[0] / rest[1]) / np.log(2)
    assert abs(exponent - 2) < 0.25
    if name == "later":
        edge_rest, edge_exponent = rest[1], exponent
assert np.all(np.diff(brute["later"]) < 0) and brute["later"][-1] > p0
assert np.all(np.diff(brute["earlier"]) > 0) and brute["earlier"][-1] < p0

# control: face cost tuned to zero, all other differences kept
control = (later[0] - 2 * face(later, p0), later[1])
control_gate = cube_gate(control, 12)
control_shift = np.log(control_gate / p0)
assert abs(control_shift) < 0.05 * np.log(brute["later"][-1] / p0)

# small-shift law against the full root
jump = uptake(bulk_body, p0) / bulk_body["N"] \
    - p0 * PV * (v_open - v_closed) / kT
sigma = {"later": face(later, p0) / edge_cell**2,
         "earlier": face(earlier, p0) / edge_cell**2}
for name, contacts in (("later", later), ("earlier", earlier)):
    linear = 6 * v_closed * sigma[name] / (2000 * kT * jump)
    assert abs(np.log(gate(contacts, 2000) / p0) / linear - 1) < 0.02

# empty crystal: a smaller gap puts the predicted critical size at 9 cells
empty_face = face(earlier, 0.0)
small_gap = gap - bulk(0.0) - 6 * empty_face / 9
assert difference(cubes[8], earlier, 0.0, small_gap) < 0
assert difference(cubes[10], earlier, 0.0, small_gap) > 0
critical_L = -6 * edge_cell * empty_face / bulk(0.0)
needed_sigma = -bulk(0.0) * 500 / (6 * v_closed)

# nucleation inside the crystal, misfit strain left out: driving force at which
# the barrier is 40 kT
wall = 0.05                                # rough wall energy, eV/nm^2
drive = np.sqrt(16 * np.pi * wall**3 / (3 * 40 * kT))     # eV/nm^3
top = minimize_scalar(lambda r: -(4 * np.pi * r**2 * wall
                                  - 4 * np.pi * r**3 * drive / 3),
                      bounds=(0.01, 3 * wall / drive), method="bounded")
assert abs(-top.fun / (40 * kT) - 1) < 1e-5
p_nucleation = solve(lambda p: bulk(p) + drive * v_closed)

# sizes of other neglected effects
virial = -0.5                              # rough N2 value near 77 K, nm^3
nonideal = virial * p0 * PV / kT
p_closed_guest = solve(lambda p: bulk(p) + kT * np.log1p(K * p))
quantum = modes * (const.h * 1e12 / const.e)**2 / (24 * kT)
cells20 = (20 / edge_cell)**3
limits = [solve(lambda p, s=s: cells20 * (bulk(p) + 6 * edge_cell
          * face(later, p) / 20) + s * kT * np.log(9)) for s in (-1, 1)]
width20 = np.log(limits[1] / limits[0])

print(f"temperature {T:.0f} K, kT {1000*kT:.3f} meV")
print(f"closed cell edge {edge_cell} nm, volume {v_closed:.3f} nm^3")
print(f"open cell volume {v_open} nm^3")
print(f"guest sites per cell {sites}, K {K} 1/Torr")
print(f"factor on K per missing neighbour {weaken}")
print(f"static host gap {gap:.3f} eV/cell, soft modes {modes}")
print(f"springs (on-site, coupling; relative) {springs}")
print(f"lost-contact energies closed {closed_contacts} eV")
print(f"lost-contact energies open, case later {later} eV")
print(f"lost-contact energies open, case earlier {earlier} eV")
print(f"host free-energy gap, empty {bulk(0.0):.4f} eV/cell")
print(f"bulk gate pressure {p0:.2f} Torr")
print(f"effective uptake jump {jump:.3f} guests/cell")
print(f"surface excess uptake {excess:.3f} guests/face cell")
for name, contacts in (("later", later), ("earlier", earlier)):
    s0 = face(contacts, 0.0) / edge_cell**2
    print(f"case {name}: dsigma empty {s0:.4f} eV/nm^2")
    print(f"  dsigma at bulk gate {sigma[name]:.4f} eV/nm^2"
          f" = {sigma[name]*J_PER_M2:.4f} J/m^2")
    for L in (20, 50, 100, 200, 500, 1000):
        p = gate(contacts, L)
        print(f"  L {L} nm: gate {p:.2f} Torr, ratio {p/p0:.4f}")
    print(f"  12-cell cube ({12*edge_cell:.1f} nm): explicit "
          f"{brute[name][-1]:.2f}, predicted "
          f"{gate(contacts, 12*edge_cell):.2f} Torr")
print(f"control 12-cell cube, zero face cost: {control_gate:.2f} Torr")
print(f"remainder, 12-cell cube {1000*edge_rest:.3f} meV/cell")
print(f"remainder falls as L to the power -{edge_exponent:.3f}")
print(f"case earlier: empty crystal open below {critical_L:.2f} nm")
print(f"dsigma to hold empty 500 nm crystal open {needed_sigma:.1f} eV/nm^2"
      f" = {needed_sigma*J_PER_M2:.2f} J/m^2")
print(f"case later, L 80 and 120 nm: {gate(later, 80):.2f}, "
      f"{gate(later, 120):.2f} Torr")
print(f"10-90% width in ln p, one 20 nm crystal {width20:.2e}")
print(f"assumed wall energy {wall} eV/nm^2, barrier 40 kT = {40*kT:.3f} eV")
print(f"nucleation: drive {drive:.4f} eV/nm^3, radius {top.x:.2f} nm")
print(f"opening pressure, unstrained interior nucleus {p_nucleation:.1f} Torr")
print(f"L where surface shift equals that drive "
      f"{6*sigma['later']/drive:.1f} nm")
print(f"gas virial {virial} nm^3: ln(fugacity/pressure) {nonideal:.5f}")
print(f"pressure-volume term {p0*PV*(v_open-v_closed):.2e} eV/cell")
print(f"bulk gate if closed cell has 1 site {p_closed_guest:.2f} Torr")
print(f"quantum term, 1 THz modes {1000*quantum:.3f} meV/cell")
print("finished without a failed check")
```

Printed output:

```
temperature 77 K, kT 6.635 meV
closed cell edge 0.9 nm, volume 0.729 nm^3
open cell volume 1.6 nm^3
guest sites per cell 20, K 1.0 1/Torr
factor on K per missing neighbour 0.7
static host gap 0.500 eV/cell, soft modes 6
springs (on-site, coupling; relative) {'closed': (1.0, 1.0), 'open': (0.5, 0.3)}
lost-contact energies closed (0.6, 0.1) eV
lost-contact energies open, case later (0.96, 0.13) eV
lost-contact energies open, case earlier (0.3, 0.07) eV
host free-energy gap, empty 0.4781 eV/cell
bulk gate pressure 35.72 Torr
effective uptake jump 19.451 guests/cell
surface excess uptake -0.224 guests/face cell
case later: dsigma empty 0.2968 eV/nm^2
  dsigma at bulk gate 0.3533 eV/nm^2 = 0.0566 J/m^2
  L 20 nm: gate 64.83 Torr, ratio 1.8150
  L 50 nm: gate 45.36 Torr, ratio 1.2700
  L 100 nm: gate 40.25 Torr, ratio 1.1271
  L 200 nm: gate 37.92 Torr, ratio 1.0617
  L 500 nm: gate 36.58 Torr, ratio 1.0242
  L 1000 nm: gate 36.15 Torr, ratio 1.0120
  12-cell cube (10.8 nm): explicit 106.36, predicted 107.38 Torr
case earlier: dsigma empty -0.2588 eV/nm^2
  dsigma at bulk gate -0.2022 eV/nm^2 = -0.0324 J/m^2
  L 20 nm: gate 25.28 Torr, ratio 0.7077
  L 50 nm: gate 31.13 Torr, ratio 0.8715
  L 100 nm: gate 33.35 Torr, ratio 0.9337
  L 200 nm: gate 34.51 Torr, ratio 0.9663
  L 500 nm: gate 35.23 Torr, ratio 0.9864
  L 1000 nm: gate 35.47 Torr, ratio 0.9932
  12-cell cube (10.8 nm): explicit 18.88, predicted 18.71 Torr
control 12-cell cube, zero face cost: 35.36 Torr
remainder, 12-cell cube -1.290 meV/cell
remainder falls as L to the power -2.001
case earlier: empty crystal open below 2.37 nm
dsigma to hold empty 500 nm crystal open -54.7 eV/nm^2 = -8.76 J/m^2
case later, L 80 and 120 nm: 41.48, 39.46 Torr
10-90% width in ln p, one 20 nm crystal 2.04e-05
assumed wall energy 0.05 eV/nm^2, barrier 40 kT = 0.265 eV
nucleation: drive 0.0888 eV/nm^3, radius 1.13 nm
opening pressure, unstrained interior nucleus 58.8 Torr
L where surface shift equals that drive 23.9 nm
gas virial -0.5 nm^3: ln(fugacity/pressure) -0.00224
pressure-volume term 2.59e-05 eV/cell
bulk gate if closed cell has 1 site 43.39 Torr
quantum term, 1 THz modes 0.644 meV/cell
finished without a failed check
```
